\section*{Why silane doping of GaAs is activated while disilane doping is nearly flat}

\section{The two bottlenecks}

\noindent\textbf{Q.} I grow GaAs from trimethylgallium and arsine in hydrogen. When I dope with silane, the silicon density climbs steeply with wafer temperature. With disilane it hardly moves. Both gases bring silicon to the same hot surface. Why do they differ?

\noindent\textbf{A.} A silicon atom has to pass two stages. The parent gas must diffuse through the slow gas layer above the wafer, and it must decompose, because the intact molecule hardly sticks. Diffusion depends weakly on temperature and decomposition depends strongly on it. Silane decomposes so slowly that most of it visits the hot region and leaves unchanged, so its doping follows the decomposition rate. Disilane decomposes so readily that nearly all the molecules diffusion can deliver react, and diffusion sets the doping. Gallium is delivered by diffusion too, so the silicon-to-gallium ratio then keeps almost no temperature dependence.

This holds within a temperature window, and the model below shows where the window ends.

\noindent\textbf{Q.} What is the model?

\noindent\textbf{A.} A steady, one-dimensional stagnant film of thickness $\delta$. The wafer is at $z=0$ with temperature $T_s$, the outer edge is at $z=\delta$ with temperature $T_0$, and $T(z)$ is linear. The gases are dilute, with mole fraction $x$, total gas density $c=p/k_BT$ and diffusivity $D\propto T^{n}$, where $n$ is the same for all species. The flux towards the wafer is $cD\,dx/dz$. I define the resistance between height $z$ and the edge, and its value for the whole film:
\begin{equation}
r(z)=\int_z^\delta\frac{dz'}{cD},\qquad R=r(0).
\end{equation}
The growth rate is set by gallium supply: the gallium precursor is used up at the wafer, so $x_{\rm Ga}$ falls from its inlet value to zero across the film and $J_{\rm Ga}=x_{\rm Ga}/R_{\rm Ga}$.

\section{How much silicon arrives}

\noindent\textbf{Q.} Take silane first. Some of it decomposes in the gas, and the fragments can drift away again. Does that not make the count hopeless?

\noindent\textbf{A.} Silicon conservation removes the difficulty. Let $A$ be the parent, decomposing at rate $k(T)$ per molecule, and $B$ the reactive product. Then
\begin{align}
\frac{d}{dz}\!\left(cD_A\frac{dx_A}{dz}\right)&=k\,c\,x_A, &
\frac{d}{dz}\!\left(cD_B\frac{dx_B}{dz}\right)&=-k\,c\,x_A .
\end{align}
In the sum the right-hand sides cancel. The total silicon flux is therefore the same at every height, and at the wafer it is the incorporated flux $J_{\rm Si}$:
\begin{equation}
cD_A\frac{d}{dz}\!\left(x_A+\frac{D_B}{D_A}x_B\right)=J_{\rm Si}.
\end{equation}
The ratio $D_B/D_A$ could go inside the derivative because it is constant. Now divide by $cD_A$ and integrate from $0$ to $\delta$. I assume that $B$ sticks on arrival, so $x_B(0)=0$, and that the main flow sweeps it away at the edge, so $x_B(\delta)=0$. What remains is
\begin{equation}
J_{\rm Si}=\frac{x_{\rm in}}{R_A}\,\eta,\qquad \eta=1-\frac{x_A(0)}{x_{\rm in}} .
\label{eq:eta}
\end{equation}
The supply-limited flux is $x_{\rm in}/R_A$, and $\eta$ is the fraction of it that is realised.

\noindent\textbf{Q.} If all the parent decomposes halfway up, half the product should escape. How can $\eta$ still be one?

\noindent\textbf{A.} The parent then has a shorter way to go. Suppose it is all consumed at a height whose resistance to the edge is $r$. Its flux to that plane is $x_{\rm in}/r$, larger than $x_{\rm in}/R$. The product divides between the edge, behind resistance $r$, and the wafer, behind $R-r$, so a share $r/R$ goes to the wafer. The product of the two is $x_{\rm in}/R$. The extra supply makes up for the escape.

\noindent\textbf{Q.} And the silicon density in the crystal?

\noindent\textbf{A.} Let $N_{\rm III}$ be the density of gallium sites. If all arriving silicon is incorporated, $N/N_{\rm III}=J_{\rm Si}/J_{\rm Ga}$. Since $R\propto 1/D$ at given temperatures, $R_{\rm Ga}/R_A=D_A/D_{\rm Ga}$, and
\begin{equation}
N=N_{\rm III}\,\frac{D_A}{D_{\rm Ga}}\,\frac{x_{\rm in}}{x_{\rm Ga}}\,\eta .
\label{eq:N}
\end{equation}
The diffusivity ratio is independent of temperature here, so all the temperature dependence sits in $\eta$. Its first power belongs to the stagnant film; in a layer set by flow the supply varies about as $D^{2/3}$, which for silane with the numbers below gives 1.38 instead of 1.63.

\section{One number decides}

\noindent\textbf{Q.} So what fixes $\eta$?

\noindent\textbf{A.} Integrate the parent equation twice. I also allow decomposition on the wafer with surface velocity $k_w$, whose product sticks at once; equation~\eqref{eq:eta} is unchanged, because the total silicon flux is still constant. With $c_s=c(0)$, the first integration from the wafer gives
\begin{equation}
cD_A\frac{dx_A}{dz}=c_sk_w x_A(0)+\int_0^z k\,c\,x_A\,dz' .
\end{equation}
Divide by $cD_A$ and integrate over the film. In the double integral, exchange the order: a source at $z'$ counts for all $z>z'$, which produces the weight $r(z')$. Hence
\begin{equation}
\eta=R\,c_sk_w\frac{x_A(0)}{x_{\rm in}}+\int_0^\delta k\,c\,r\,\frac{x_A}{x_{\rm in}}\,dz .
\label{eq:twice}
\end{equation}
The flux of parent towards the wafer is nowhere negative, so $x_A$ rises outwards and $x_A(0)\le x_A(z)\le x_{\rm in}$. Define
\begin{equation}
{\rm Da}=R\,c_sk_w+\int_0^\delta k\,c\,r\,dz .
\end{equation}
Replacing $x_A$ by $x_{\rm in}$ in \eqref{eq:twice} gives $\eta\le{\rm Da}$. Replacing it by $x_A(0)=(1-\eta)x_{\rm in}$ gives $\eta\ge(1-\eta){\rm Da}$. Therefore
\begin{equation}
\frac{\rm Da}{1+{\rm Da}}\le\eta\le\min(1,{\rm Da}).
\label{eq:bounds}
\end{equation}
For ${\rm Da}\ll1$ both bounds approach Da, and doping follows the reaction rate. For ${\rm Da}\gg1$ both approach one, and the rate drops out.

\noindent\textbf{Q.} Can I estimate Da by hand?

\noindent\textbf{A.} Yes, because decomposition is confined to a thin hot zone. Write $k=k_0e^{-E/k_BT}$ and $T=T_s-gz$ with $g=(T_s-T_0)/\delta$. Near the wafer $1/T\approx1/T_s+gz/T_s^2$, so
\begin{equation}
k\approx k(T_s)\,e^{-z/\ell},\qquad \ell=\frac{k_BT_s^2\,\delta}{E\,(T_s-T_0)} .
\end{equation}
With $c\approx c_s$ and $r\approx R$ inside this zone, and no wall reaction, ${\rm Da}\approx R\,c_s\,k(T_s)\,\ell$. For $R$, take $T_0$ as the reference temperature, so that $cD=c_0D_0(T/T_0)^{n-1}$, and use $dz=-\delta\,dT/(T_s-T_0)$:
\begin{equation}
R=\frac{\delta\,T_0^{\,n-1}\left(T_s^{\,2-n}-T_0^{\,2-n}\right)}{c_0D_0\,(2-n)(T_s-T_0)} .
\end{equation}

\noindent\textbf{Q.} What activation energy would I read from an Arrhenius plot?

\noindent\textbf{A.} The plot gives $E_{\rm app}=-d\ln N/d(1/k_BT_s)=k_BT_s\,d\ln\eta/d\ln T_s$. Use the lower bound in \eqref{eq:bounds} as an interpolation. Then $d\ln\eta=d\ln{\rm Da}/(1+{\rm Da})=(1-\eta)\,d\ln{\rm Da}$. In $d\ln{\rm Da}/d\ln T_s$, the rate contributes $E/k_BT_s$, $c_s$ contributes $-1$, $\ell$ contributes $2-T_s/(T_s-T_0)$, and the rest comes from $R$. Together,
\begin{align}
E_{\rm app}&\approx(1-\eta)(E+m\,k_BT_s),\\
m&=1-\frac{2T_s}{T_s-T_0}+\frac{(2-n)T_s^{2-n}}{T_s^{2-n}-T_0^{2-n}} .\nonumber
\end{align}
The factor $1-\eta$ switches the barrier off as supply takes over. With the parameters below the formula is good to 5\% up to ${\rm Da}\approx3$; at larger Da it underestimates the small remaining slope (0.048 against 0.068~eV at ${\rm Da}=30$).

\section{Disilane's second silicon atom}

\noindent\textbf{Q.} Disilane carries two silicon atoms. Do I get both?

\noindent\textbf{A.} Not at first. I take the channel ${\rm Si_2H_6}\to{\rm SiH_2}+{\rm SiH_4}$: one reactive silicon and one silane, which must decompose in its turn. Let $A$ now be disilane and $S$ the by-product silane, absent at the edge, with no wall reaction. Counting two silicon atoms in $A$, the earlier integration gives the yield per inlet disilane
\begin{equation}
Y\equiv\frac{J_{\rm Si}R_A}{x_{\rm in}}=2\eta_A-s,\qquad s=\frac{D_S}{D_A}\frac{x_S(0)}{x_{\rm in}} .
\end{equation}
To find $s$, add the balances of $A$ and $S$. The disilane reaction cancels and silane's own loss $k_Scx_S$ remains. Neither gas has a flux into the wafer, so two integrations give
\begin{equation}
\eta_A-s=\int_0^\delta k_S\,c\,r_A\,\frac{x_S}{x_{\rm in}}\,dz\approx s\,{\rm Da}_S .
\end{equation}
The last step uses $r_A=(D_S/D_A)r_S$ and takes $x_S\approx x_S(0)$ across silane's thin hot zone. So $s\approx\eta_A/(1+{\rm Da}_S)$ and
\begin{equation}
Y\approx\eta_A(1+\eta_S),\qquad \eta_S=\frac{{\rm Da}_S}{1+{\rm Da}_S}.
\label{eq:Y}
\end{equation}
For disilane, $Y$ replaces $\eta$ in \eqref{eq:N}. The flat region with $Y\approx1$ needs ${\rm Da}_A\gg1$ and ${\rm Da}_S\ll1$ together. If both are large, $Y$ levels off again, near 2.

\section{Numbers}

\noindent\textbf{Q.} Put in a reactor.

\noindent\textbf{A.} Take 760~Torr, $\delta=0.7$~cm, $T_0=300$~K and $n=1.7$. Diffusivities at 300~K are 0.65, 0.50 and 0.40~cm$^2$/s for silane, disilane and trimethylgallium. The effective rate constants are $5\times10^{13}\,{\rm s^{-1}}$ with 2.4~eV for silane and $1.5\times10^{15}\,{\rm s^{-1}}$ with 2.2~eV for disilane. All these are rough, rounded values. Inlet fractions are $2\times10^{-8}$ silane or $4\times10^{-9}$ disilane, with $10^{-4}$ trimethylgallium.

For silane at 925~K, $k=4.2\,{\rm s^{-1}}$ and $\ell=0.034$~cm. Since $c_s/c_0=300/925$,
\begin{equation}
{\rm Da}\approx\frac{0.7}{0.65}\cdot\frac{300}{925}\cdot\frac{300^{0.7}(925^{0.3}-300^{0.3})}{0.3\times625}\times4.2\times0.034\approx0.032 .
\end{equation}
The full integral gives 0.030; the thin-zone estimate is about 7\% above it. Solving the film equations by finite volumes gives $\eta=0.0295$. With $N_{\rm III}=2.214\times10^{22}\,{\rm cm^{-3}}$,
\begin{equation}
N=2.214\times10^{22}\cdot\frac{0.65}{0.40}\cdot\frac{2\times10^{-8}}{10^{-4}}\cdot0.0295=2.1\times10^{17}\,{\rm cm^{-3}} .
\end{equation}
The same numerical solution gives the table, with $Y=\eta$ for silane and $E_{\rm app}$ from small temperature differences.

\begin{center}
\begin{tabular}{lccccc}
gas & $T_s$ (K) & Da & $Y$ & $N$ ($10^{17}$ cm$^{-3}$) & $E_{\rm app}$ (eV)\\ \hline
silane & 875 & 0.0057 & 0.0057 & 0.41 & 2.31\\
 & 925 & 0.030 & 0.030 & 2.1 & 2.26\\
 & 975 & 0.14 & 0.12 & 8.6 & 2.05\\
 & 1025 & 0.52 & 0.34 & 24.8 & 1.53\\
disilane & 875 & 3.4 & 0.79 & 8.7 & 0.50\\
 & 925 & 16 & 0.98 & 10.9 & 0.19\\
 & 975 & 62 & 1.11 & 12.3 & 0.24\\
 & 1025 & 212 & 1.34 & 14.9 & 0.40
\end{tabular}
\end{center}

From 875 to 1025~K (602 to 752~$^\circ$C), silane doping rises 60-fold and disilane doping 1.7-fold. Over the same range the growth rate goes from 3.45 to 3.70~$\mu$m/h; that weak rise of diffusive supply is what cancels in the ratio.

\noindent\textbf{Q.} Disilane's slope passes through a low value and grows again.

\noindent\textbf{A.} Those are the two ends of the window. At 875~K conversion is incomplete. At high temperature the by-product silane begins to contribute. By \eqref{eq:Y} its share of the slope is $\eta_S/(1+\eta_S)$ times silane's own $E_{\rm app}$. At 975~K that is $(0.12/1.12)\times2.05=0.22$~eV of the 0.24~eV. The crossovers ${\rm Da}=1$ lie at 838~K for disilane and 1051~K for silane, and the flat region lies well inside them: $E_{\rm app}$ is still 1.1~eV at 838~K, falls below 0.3~eV near 900~K, reaches about 0.18~eV near 940~K, and is back at 0.33~eV at 1000~K.

\noindent\textbf{Q.} Is disilane flat because its barrier is lower?

\noindent\textbf{A.} Not because the slope of its rate is smaller: the barriers differ by 0.2~eV, and 2.2~eV is far from flat. Keep silane's 2.4~eV and multiply its prefactor by 1000: over the same range the computed doping then rises by a factor of 1.16 instead of 60. What matters is the size of Da. Disilane's lower barrier acts by making Da larger, and here that is needed: at 925~K the 0.2~eV is worth a factor of 13 in Da (12 from the rate, the rest from the wider hot zone), beside a factor of 30 from the prefactor. With 2.4~eV and its own prefactor, disilane would have ${\rm Da}=1.2$ at 925~K and its doping would rise 7-fold.

\noindent\textbf{Q.} Can I tell the regimes apart without changing the temperature?

\noindent\textbf{A.} Change the film thickness, for instance through the gas flow. Both $R$ and $\ell$ are proportional to $\delta$, so gas-phase Da varies as $\delta^2$. Going from 0.7 to 1.0~cm at 925~K, with inlet fractions and edge temperature held fixed, multiplies silane doping by 1.98 and disilane doping by 1.06. The wall term grows only as $\delta$: if one silane collision in $10^5$ with the wafer leads to decomposition, the silane factor drops to 1.60. In a reactor, the flow must not also change the gas temperature or the depletion upstream.

\section{Where the model stops}

\noindent\textbf{Q.} How far should I trust this for my reactor?

\noindent\textbf{A.} Trust the contrast more than the absolute numbers. The linear $T(z)$ is itself an approximation: with a hydrogen conductivity growing as $T^{0.7}$ the gradient at the wafer is smaller, Da at 925~K rises by 24\%, silane doping there becomes $2.6\times10^{17}\,{\rm cm^{-3}}$, the rises become 57-fold and 1.68-fold, and the crossovers move to 832 and 1042~K. The temperatures and growth rate are ordinary for this process, but silane's 2.3~eV is high: apparent barriers in real reactors are, very roughly, between 1 and 2~eV. Wall decomposition is one possible reason. If one silane collision in $10^5$ with the wafer led to decomposition, silane doping at 925~K would rise by 134\%. The wall term $R\,c_sk_w$ is then about 0.044, against 0.030 from the gas, so the gas would supply only about $0.030/0.074=41\%$ of the conversion. If the collision probability did not vary with temperature, the wall term would be nearly flat, and $E_{\rm app}$ at 925~K would fall to about 0.85~eV. The Arrhenius plot would then be strongly curved, with slopes of 0.19~eV at 875~K and 1.5~eV at 975~K, so a constant probability does not give one lower barrier. That this explains real data is a conjecture.

The weakest assumption is that every reactive fragment survives. Hydrogen can turn ${\rm SiH_2}$ back into silane before arsine or the surface captures it. This is fast: detailed balance with a reaction energy of 2.3 to 2.4~eV gives a reverse rate of $2$ to $7\times10^{6}\,{\rm s^{-1}}$ at 925~K, so ${\rm SiH_2}$ travels only about $10^{-3}$~cm, far less than $\ell$. With capture by the surface alone, $N$ at 925~K falls to 2 to 4\% of the table values for both gases, while the rises stay near 100-fold and below 2-fold. An assumed arsine fraction of $2\times10^{-3}$ with a capture rate constant of $10^{-10}\,{\rm cm^3/s}$ brings $N$ to 20 to 40\% of the table. The tabulated densities are therefore upper limits for the gas-phase route. If half is captured at all temperatures, the rises become 73-fold for silane and 2.0-fold for disilane. A capture fraction that varies with temperature would add its own slope to both gases, and disilane would then be flat only if that slope were small.

\noindent\textbf{Q.} I often grow at reduced pressure.

\noindent\textbf{A.} Then the margin shrinks. The product $cD$ does not depend on pressure, so $R$ stays fixed, while $c_s$ is proportional to $p$. At fixed $\delta$ and $k$, a tenfold lower pressure takes disilane's Da at 925~K from 16 to 1.6. Gas decomposition alone then leaves a slope of 0.84~eV at 925~K. Silane's Da falls tenfold too, so the window moves up rather than closing: the crossovers shift to 909 and 1155~K, and the lowest slope, again about 0.19~eV, lies near 1025~K. Flat doping at 925~K would need help from decomposition on the wafer. These temperatures assume fixed $k$. Both decompositions are unimolecular and slow down at lower pressure, silane several-fold over this step and disilane much less, so silane's real crossover lies well above 1155~K and the window is wider than these figures show.

\noindent\textbf{Q.} And the cancellation against gallium?

\noindent\textbf{A.} It is robust here. Thermal diffusion pushes heavy molecules towards the cold edge and changes the flux to $cD\,(dx/dz+\alpha x\,d\ln T/dz)$. With rough factors $\alpha=0.3$ for the silicon gas and 0.5 for the gallium gas, the supply-limited ratio drifts by 2\% over the 150~K. These factors are on the low side: a kinetic-theory estimate with Lennard-Jones parameters gives about 0.7, 0.9 and 1.1 at 600~K for silane, disilane and trimethylgallium. The drift is then 2\% for disilane and 4.5\% for silane, while the level of $N$ at 925~K changes by roughly $+10\%$ and $-10\%$, each uncertain by about five points depending on how the factors vary with temperature. In the reacting film the rises become about 1.8-fold and 68-fold. Giving the silicon gas a diffusivity exponent of 1.75 instead of 1.70 makes the supply-limited ratio drift by 0.4\% over the 150~K and raises its level by 3\%.

Finally, $N$ counts silicon atoms, not electrons. If a fraction $f$ sits on arsenic sites as acceptors, the net donor density is $(1-f)N-fN=(1-2f)N$. A Hall measurement sees any temperature dependence of $f$ as well.
